Attach two leads to a small conjugated molecule, measure the conductance, then move one lead to a neighbouring atom. The molecule and its levels are the same, yet the current may change by orders of magnitude. Between resonances an electron crosses through all the molecular orbitals at once, and their amplitudes interfere. Yoshizawa's orbital rule predicts the outcome from two of them, the HOMO and the LUMO. This section derives the rule, finds what it guarantees, and works out a case in which the neglected orbitals reverse its verdict.

**The model and the transmission**

The algebra uses atomic units. The molecule is described by a real symmetric one-electron matrix H in an orthonormal basis with one orbital per site. Its levels are ε_k and its real, normalized orbitals have coefficients C_rk. This is a mean-field, coherent picture: electron correlation and vibrations are left out, and no direct path joins the leads. The Green's function of the isolated molecule, called the zeroth-order Green's function, is

g(E) = (E − H)⁻¹.  (1)

Sites r and s ≠ r are each joined by a hopping v to the first site of a semi-infinite chain with hopping b < 0 and zero site energy. Lead sites are numbered j = 1, 2, … away from the molecule. A lead wave e^{ikj} has E = 2b cos k, and for 0 < k < π its velocity dE/dk = −2b sin k is positive, so it moves outwards. With an incoming wave in the lead at r,

ψ_j = e^{−ikj} + ρ e^{ikj} (lead at r),  ψ_j = τ e^{ikj} (lead at s).  (2)

At the first site of the lead at r, Eψ₁ = bψ₂ + v c_r, where c is the amplitude on the molecule. The wave (2), continued to j = 0, also obeys Eψ₁ = bψ₂ + bψ₀ with ψ₀ = 1 + ρ. Subtracting the two, and doing the same in the other lead,

b(1 + ρ) = v c_r,  bτ = v c_s.  (3)

The molecule feels the leads through vψ₁. On the side of r, (3) gives ρ = v c_r/b − 1, hence

vψ₁ = v(e^{−ik} + ρe^{ik}) = σ c_r − 2iv sin k,  σ = v²e^{ik}/b.  (4)

On the side of s, vψ₁ = vτe^{ik} = σc_s. The molecular equations therefore contain the self-energy σ on sites r and s and a source on r:

(E − H − σ|r⟩⟨r| − σ|s⟩⟨s|) c = −2iv sin k |r⟩.  (5)

Let G be the inverse of the matrix on the left. Then c_s = −2iv sin k G_sr. Define Γ = −2 Im σ = −2v² sin k/b, which is positive. Equation (3) gives τ = (v/b)c_s = iΓG_sr. The leads are identical, so the incoming and outgoing velocities agree and the transmission is |τ|². Since G is symmetric,

T(E) = Γ² |G_rs(E)|².  (6)

To express G through g, use the Dyson equation G = g + gσ̂G, where σ̂ has the entry σ on sites r and s only:

G_rs = g_rs + g_rr σ G_rs + g_rs σ G_ss,
G_ss = g_ss + g_rs σ G_rs + g_ss σ G_ss.  (7)

The second line gives G_ss = (g_ss + g_rsσG_rs)/(1 − g_ssσ). Insert this in the first line and multiply by 1 − g_ssσ. The terms ±g_rs g_ss σ cancel, leaving

G_rs = g_rs/D,  D = (1 − g_rrσ)(1 − g_ssσ) − g_rs²σ².  (8)

Away from the molecular levels g is finite and real. If g_rs = 0, then D is a product of two factors 1 − gσ. Neither can vanish, because σ has a nonzero imaginary part inside the lead band. Hence T vanishes where g_rs vanishes, and nowhere else between levels. For weak coupling, with |σ| times each of g_rr, g_ss and g_rs small, D ≈ 1 and

T ≈ Γ² g_rs².  (9)

**The spectral sum and the rule**

Inserting the complete set of orbitals in (1) gives

g_rs(E) = ∑_k P_k/(E − ε_k),  P_k = C_rk C_sk.  (10)

The sign of an orbital is arbitrary, but P_k does not change when C_k is reversed. Let HOMO and LUMO be nondegenerate, with gap Δ = ε_L − ε_H, and let the Fermi energy lie at midgap. Then E_F − ε_H = Δ/2 and E_F − ε_L = −Δ/2. The opposite signs of these denominators, one level below E_F and one above, produce the minus sign in

g_rs(E_F) = g_F + R,  g_F = (2/Δ)(P_H − P_L),  (11)

where R contains all other orbitals. Yoshizawa's rule is (11) without R:

• If P_H and P_L have opposite signs, the two contributions add. If they have the same sign, they oppose each other, and cancel fully only when they are equal.
• When the two contributions add, large HOMO and LUMO coefficients on both contacted sites favour transmission.

If E_F is not at midgap, the two terms must be weighted with their own denominators from (10). If a frontier level is degenerate, its individual products depend on the choice of basis within the level. Their sum does not, so the whole level must be kept.

**How large can the neglected part be?**

Let d be the distance from E_F to the nearest omitted level. Replace each denominator in R by d and apply the Cauchy–Schwarz inequality:

|R| ≤ (1/d) ∑′ |C_rk||C_sk| ≤ (1/d) [∑′ C_rk²]^{1/2} [∑′ C_sk²]^{1/2}.  (12)

The prime omits HOMO and LUMO. Completeness gives ∑_k C_rk² = 1 over all orbitals, so the sums in (12) are what the frontier orbitals leave over:

|R| ≤ B = [(1 − C_rH² − C_rL²)(1 − C_sH² − C_sL²)]^{1/2}/d.  (13)

If |g_F| > B, then g_rs has the sign of g_F and cannot vanish at E_F. If |g_F| ≤ B, the frontier orbitals alone do not exclude a cancellation. This guarantee does not require a small gap. It requires omitted levels that are far enough away, or carry little enough weight on the contacts, for B to fall below |g_F|. The condition is sufficient but not necessary: the rule may still be right when it is not met.

**What the frontier signs fix**

The signs of P_H and P_L also have a consequence that involves no truncation. Take both products nonzero and follow the full g_rs(E) through the gap. Just above ε_H the HOMO term dominates, and g_rs tends to +∞ or −∞ with the sign of P_H. Just below ε_L the denominator E − ε_L is negative, so g_rs diverges with the sign of −P_L. Between them g_rs is continuous and changes sign only at zeros of odd multiplicity. Counting zeros with multiplicity,

P_H P_L > 0: odd number of zeros in the gap,
P_H P_L < 0: even number of zeros in the gap.  (14)

Equal signs thus guarantee at least one zero somewhere in the gap, though not necessarily at midgap. Opposite signs allow none, but they also allow two.

For equal signs the two-orbital sum gives a first estimate of the position of a zero. It is reliable only if R is small there compared with each of the two frontier terms. Setting P_H/(E − ε_H) + P_L/(E − ε_L) = 0 and clearing denominators gives P_H(E − ε_L) + P_L(E − ε_H) = 0, so

E₀ = (P_H ε_L + P_L ε_H)/(P_H + P_L).  (15)

This is an average of the level energies with positive weights, and therefore lies in the gap.

**Alternant molecules**

In many conjugated hydrocarbons the sites divide into two sublattices, with hopping only between different ones. Take all site energies equal and set them to zero. Let η_r = +1 on one sublattice and −1 on the other. Changing the signs of the coefficients on one sublattice reverses every hopping term. An orbital C_rk at ε_k therefore has a partner η_r C_rk at −ε_k, whose product is η_rη_s P_k. With no level at zero and half filling, midgap is E = 0. An occupied orbital contributes P_k/(0 − ε_k) = P_k/|ε_k|, and its partner contributes −η_rη_s P_k/|ε_k|. Hence

g_rs(0) = ∑_occ P_k (1 − η_rη_s)/|ε_k|.  (16)

On the same sublattice every pair cancels separately, and truncation does no harm to the zero. The case r = s is included, so g_rr(0) = 0. On different sublattices

g_rs(0) = 2 ∑_occ P_k/|ε_k|.  (17)

HOMO and LUMO now always have opposite products, if these are nonzero, and the rule predicts addition. But the products of different occupied orbitals may differ in sign. A deeper orbital has a larger denominator, which a larger product can offset.

**The four-site chain**

Take the π topology of butadiene: sites 1 to 4 in a row with equal hopping β. To see what controls the zeros, allow site energies e₁ and e₄ at the ends. The column x_q = g_q3 obeys

(E − e₁)x₁ = βx₂,  Ex₂ = β(x₁ + x₃),
Ex₃ − β(x₂ + x₄) = 1,  (E − e₄)x₄ = βx₃.  (18)

Eliminate x₁ = βx₂/(E − e₁) and x₄ = βx₃/(E − e₄). With A = E − β²/(E − e₁) and F = E − β²/(E − e₄), what remains is Ax₂ = βx₃ and Fx₃ − βx₂ = 1. Thus x₃ = Ax₂/β and x₂ = β/(AF − β²). Multiplying numerator and denominator by (E − e₁)(E − e₄),

g₂₃ = β(E − e₁)(E − e₄)/N,
N = [E(E − e₁) − β²][E(E − e₄) − β²] − β²(E − e₁)(E − e₄).  (19)

Also g₁₃ = x₁ = β²(E − e₄)/N. For e₁ = e₄ = 0,

g₂₃ = βE²/(E⁴ − 3β²E² + β⁴).  (20)

The connection 2,3 has a double zero at midgap, although these neighbours are directly bonded. The first equation of (18) shows why: at E = e₁ it forces x₂ = 0. The end site, a side group for a current between 2 and 3, blocks site 2 at its own energy. Hopping beyond nearest neighbours, left out here, can split this double zero into two single zeros or remove it from the real energy axis. The σ bonds of a real molecule, also left out, offer a parallel path, so a zero of the π transmission appears in a measurement as a dip onto a σ background, not as a vanishing current.

The spectral sum tells the same story. At an end site the eigenvalue equation reads ε_k C_1k = βC_2k, and likewise ε_k C_4k = βC_3k. Therefore

g₂₃(0) = −∑_k C_2k C_3k/ε_k = −(1/β²) ∑_k ε_k C_1k C_4k = −H₁₄/β² = 0.  (21)

The last sum is the matrix element of H between the ends, which are not bonded. In it the lowest orbital cancels the HOMO and the highest cancels the LUMO, so the frontier orbitals alone miss the zero.

**Numbers**

Choose the round values β = −2.5 eV, b = −5 eV and v = 0.5 eV. At E = 0, k = π/2 and Γ = 2v²/|b| = 2 × 0.25/5 = 0.1 eV. The levels are ∓4.045 and ∓1.545 eV, so Δ = 3.090 eV.

For the end contacts 1,4 the HOMO has coefficients 0.6015 and −0.6015. Thus P_H = −0.3618, P_L = +0.3618, and

g_F = (2/3.090)(−0.3618 − 0.3618) = −0.468 eV⁻¹.

The bound is B = 0.068 eV⁻¹, far below |g_F|, so a finite connection is assured. The full value is −0.400 eV⁻¹, or −10.9 hartree⁻¹.

For contacts 2,3 the HOMO coefficients are 0.3717 and −0.3717, so P_H = −0.1382 and P_L = +0.1382. The rule again announces addition:

g_F = (2/3.090)(−0.1382 − 0.1382) = −0.179 eV⁻¹.

The lowest orbital has 0.6015 on both sites, so its product is +0.3618. With its partner it contributes, by (17),

R = 2 × 0.3618/4.045 = +0.179 eV⁻¹.

The product is larger than that of the HOMO by the same factor, 2.62, as the level is deeper, and the sum is zero. The bound is B = 0.179 eV⁻¹, equal to |g_F|. It is saturated because both omitted levels lie at distance d, their coefficients have equal magnitudes on the two sites, and their terms have the same sign. The criterion |g_F| > B thus correctly withholds its guarantee.

At midgap g_rr = g_ss = 0 and σ = −iΓ/2, so (8) gives D = 1 + Γ²g_rs²/4. The transmissions are:

• Sites 1,4: 1.60 × 10⁻³ in full, 2.19 × 10⁻³ from HOMO and LUMO.
• Sites 1,2: 1.60 × 10⁻³ in full, 0.84 × 10⁻³ from HOMO and LUMO.
• Sites 2,3: zero in full, 3.2 × 10⁻⁴ from HOMO and LUMO.

The first two lines contain a milder warning. Both connections are guaranteed to be open, since |g_F| > B for each. Yet the frontier values rank 1,4 above 1,2 by a factor of 2.6, while the full transmissions are equal. A correct verdict on interference does not ensure a correct ranking of the transmissions. For contacts 1,3, on the same sublattice, both descriptions give zero.

The failure for 2,3 is not confined to one energy. At E = 0.1 eV the full transmission is only 4.1 × 10⁻⁹. For small E, (20) gives g₂₃ ≈ E²/β³, so by (9) T grows as Γ²E⁴/β⁶. The truncated sum has no such suppression: there g_F = −0.180 eV⁻¹, against the full −0.0006 eV⁻¹.

Near the LUMO resonance the truncation recovers. At 1.0 eV the full and frontier values are −0.117 and −0.308 eV⁻¹; at 1.5 eV they are −2.90 and −3.11 eV⁻¹, a discrepancy of 7% of the full value. The remainder has grown by only 16%, from 0.179 at midgap to 0.207 eV⁻¹ at 1.5 eV. The LUMO term has grown far more.

**Zeros that move, and the opposite failure**

With end energies of +0.3 and −0.3 eV, the double zero of g₂₃ splits into two zeros at these energies, as (19) requires. The number remains even, in accord with (14).

A single zero behaves differently. Put site 4 at 1.0 eV and leave site 1 at zero. The gap now runs from −1.219 to 1.931 eV. For contacts 1,3, P_H = −0.298 and P_L = −0.138 have the same sign, so an odd number of zeros is certain. Equation (15) places the zero at

E₀ = (0.2982 × 1.931 − 0.1375 × 1.219)/(0.2982 + 0.1375) ≈ 0.94 eV,

while g₁₃ = β²(E − e₄)/N puts it at 1.0 eV. Here the frontier orbitals establish that a zero exists and locate it to within 0.07 eV.

Truncation can also hide an open connection. In the π network of naphthalene with the same β, the HOMO and LUMO have nodes on the two bridgehead atoms. For this pair g_F = 0, but the full sum at midgap is 0.133 eV⁻¹, carried entirely by deeper and higher orbitals. The bound, B = 0.4 eV⁻¹, permits this. The pair is a formal example, because a bridgehead carries no hydrogen that a contact could replace.

The bound and the parity law were also tested on 400 random six-site matrices. Of the 227 with opposite frontier signs, 22 nevertheless had zeros in the gap. That fraction belongs to the chosen random ensemble and is no estimate for real molecules, but it shows that a hidden pair of zeros does not need the symmetry of the chain. The numerical output follows.

Values computed for the example and the checks

```
hoppings: molecule -2.5, lead -5.0, contact 0.5 eV
Gamma at E=0: 0.1000 eV
chain orbital 1: -4.0451 eV, coefficients +0.3717 +0.6015 +0.6015 +0.3717
chain orbital 2: -1.5451 eV, coefficients +0.6015 +0.3717 -0.3717 -0.6015
chain orbital 3: +1.5451 eV, coefficients +0.6015 -0.3717 -0.3717 +0.6015
chain orbital 4: +4.0451 eV, coefficients +0.3717 -0.6015 +0.6015 -0.3717
chain HOMO-LUMO gap: 3.0902 eV
Chain at midgap; P dimensionless, g_F, R, g, B in 1/eV
sites 1,4: P_H -0.3618, P_L 0.3618, g_F -0.4683, R 0.0683, g -0.4, B 0.0683
sites 1,2: P_H 0.2236, P_L -0.2236, g_F 0.2894, R 0.1106, g 0.4, B 0.1106
sites 1,3: P_H -0.2236, P_L -0.2236, g_F 0.0, R 0.0, g 0.0, B 0.1106
sites 2,3: P_H -0.1382, P_L 0.1382, g_F -0.1789, R 0.1789, g 0.0, B 0.1789
g for sites 1,4: -10.885 1/hartree
Chain transmission at midgap (dimensionless)
sites 1,4: full 1.599e-03, frontier only 2.191e-03
sites 1,2: full 1.599e-03, frontier only 8.374e-04
sites 1,3: full 0.000e+00, frontier only 1.233e-34
sites 2,3: full 0.000e+00, frontier only 3.199e-04
Sites 2,3 across the gap, g in 1/eV
E 0.0 eV: full 0.0, frontier only -0.17889
E 0.1 eV: full -0.00064, frontier only -0.17964
E 0.5 eV: full -0.01815, frontier only -0.19981
E 1.0 eV: full -0.1173, frontier only -0.30783
E 1.4 eV: full -0.79622, frontier only -0.99945
E 1.5 eV: full -2.90323, frontier only -3.11063
sites 2,3, E = 0.1 eV: full T 4.135e-09
end energies +/-0.3 eV: zeros of g_23 at -0.3000 and 0.3000 eV
site 4 at 1.0 eV: gap from -1.2186 to 1.9307 eV
  sites 1,3: P_H -0.2982, P_L -0.1375
  zero of g_13: full 1.0000 eV, two-orbital 0.9366 eV
naphthalene bridgeheads: g_F 0.0, g 0.1333, B 0.4 1/eV
random molecules: 173 with equal signs, 227 with opposite signs
  opposite signs but zeros in the gap: 22
```
